# Counting dangling bonds on ideal Si(100), Si(110) and Si(111) surfaces: verification in Python

```python
# Result under test: dangling bonds per area on ideal, unrelaxed silicon faces,
#   N(100) = 4/a^2,  N(110) = 2 sqrt(2)/a^2,  N(111) = 4/(sqrt(3) a^2),
# the last for a cut through the wide gap between (111) double layers;
# a cut through the narrow gap gives 4 sqrt(3)/a^2.
# a = cubic lattice constant. One dangling bond is counted per severed bond,
# on one of the two faces. Crystal coordinates are in units of a/4.
# Note: 1 per nm^2 equals 1e14 per cm^2.
import itertools
import numpy as np
from scipy.spatial import cKDTree

a = 0.543  # nm

# Block of diamond crystal; bonds are found from distances only.
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
basis = np.vstack([fcc, fcc + 1])
cells = 4 * np.array(list(itertools.product(range(-4, 5), repeat=3)))
atoms = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
tree = cKDTree(atoms)
nearest = tree.query([0, 0, 0], k=6)[0]
assert np.allclose(nearest[1:5], nearest[1]) and nearest[5] > 1.2 * nearest[1]
bonds = tree.query_pairs(1.05 * nearest[1], output_type="ndarray")
bond_length = nearest[1] * a / 4
assert np.isclose(bond_length, np.sqrt(3) * a / 4)


def count_cuts(normal, u, v):
    """Cut at every distinct height; return the cell area (nm^2) and a list of
    (gap width in nm, atoms per cell, bonds per atom, bonds per nm^2)."""
    normal, u, v = (np.array(x) for x in (normal, u, v))
    assert normal @ u == 0 and normal @ v == 0
    area = np.linalg.norm(np.cross(u, v)) * (a / 4) ** 2
    frame = np.column_stack([u, v, normal]).astype(float)
    # small shift keeps atoms off the cell boundary
    frac = np.linalg.solve(frame, atoms.T.astype(float))[:2] + 0.0031415
    in_cell = np.all(np.floor(frac) == 0, axis=0)
    height = atoms @ normal
    i, j = bonds.T
    low = np.where(height[i] < height[j], i, j)
    high = np.where(height[i] < height[j], j, i)
    levels = np.unique(height[(height >= 0) & (height <= 8)])
    results = []
    for below, above in zip(levels[:-1], levels[1:]):
        middle = (below + above) / 2
        cut = (height[low] < middle) & (height[high] > middle) & in_cell[low]
        owners, number = np.unique(low[cut], return_counts=True)
        gap = (above - below) / np.linalg.norm(normal) * a / 4
        results.append((gap, len(owners), number, cut.sum() / area))
        if np.abs(normal).max() == 1:  # low-index face: only top layer is cut
            top = np.flatnonzero(in_cell & (height == below))
            assert np.array_equal(np.sort(top), owners)
            assert np.all(number == number[0])
    return area, results


faces = {
    "100": ((1, 0, 0), (0, 4, 0), (0, 0, 4), 4 / a**2),
    "110": ((1, 1, 0), (0, 0, 4), (2, -2, 0), 2 * np.sqrt(2) / a**2),
    "111": ((1, 1, 1), (2, -2, 0), (0, 2, -2), 4 / (np.sqrt(3) * a**2)),
}
quoted = {"100": 13.6, "110": 9.6, "111": 7.8}

print(f"lattice constant a = {a:.3f} nm")
print(f"a squared = {a**2:.4f} nm^2")
print(f"bond length = {bond_length:.4f} nm")
density = {}
for name, (normal, u, v, formula) in faces.items():
    area, results = count_cuts(normal, u, v)
    if name == "111":
        widest = max(r[0] for r in results)
        wide = [r for r in results if np.isclose(r[0], widest)]
        narrow = [r for r in results if not np.isclose(r[0], widest)]
        assert wide and narrow
        assert all(np.isclose(r[3], 4 * np.sqrt(3) / a**2) for r in narrow)
        assert all(np.all(r[2] == 3) for r in narrow)
    else:
        wide = results
    assert all(np.isclose(r[3], formula) for r in wide)
    gap, n_atoms, per_atom, density[name] = wide[0]
    assert round(density[name], 1) == quoted[name]
    print(f"Si({name}): surface cell area = {area:.4f} nm^2")
    print(f"Si({name}): atoms per cell = {n_atoms}, "
          f"dangling bonds per atom = {per_atom[0]}")
    print(f"Si({name}): gap between layers at the cut = {gap:.4f} nm")
    print(f"Si({name}): dangling bonds = {density[name]:.2f} e14 cm^-2")
print(f"Si(111) narrow gap: width = {narrow[0][0]:.4f} nm, "
      f"dangling bonds per atom = {narrow[0][2][0]}")
print(f"Si(111) narrow gap: dangling bonds = {narrow[0][3]:.2f} e14 cm^-2")
print(f"ratio N(100)/N(111) = {density['100'] / density['111']:.3f}")
print(f"ratio N(110)/N(111) = {density['110'] / density['111']:.3f}")

# Gate on Si(100); the two defect densities are rough typical inputs.
side = 100.0           # nm
after_oxidation = 1e12  # cm^-2, rough
after_hydrogen = 1e10   # cm^-2, rough
gate_cm2 = (side * 1e-7) ** 2
ideal_cm2 = density["100"] * 1e14
print(f"gate side = {side:.0f} nm, gate area = {gate_cm2:.1e} cm^2")
print(f"ideal dangling bonds under gate = {ideal_cm2 * gate_cm2:.3e}")
for label, left in (("oxidation", after_oxidation),
                    ("hydrogen anneal", after_hydrogen)):
    print(f"after {label}: rough defect density = {left:.0e} cm^-2")
    print(f"after {label}: defects under gate = {left * gate_cm2:.0f}, "
          f"one per {ideal_cm2 / left:.2e} ideal bonds")

# Neglected effects.
layer = atoms[atoms[:, 0] == 0]
origin = np.array([0, 0, 0])
spacing = cKDTree(layer).query(origin, k=2)[0][1] * a / 4
assert np.isclose(spacing, a / np.sqrt(2)) and spacing > 1.5 * bond_length
print(f"Si(100) nearest surface atoms before pairing = {spacing:.4f} nm")
print(f"Si(100) paired, one bond per atom = {density['100'] / 2:.2f} e14 cm^-2")
adatoms, rest_atoms, corner_hole, ideal_cells = 12, 6, 1, 7 * 7
kept = adatoms + rest_atoms + corner_hole
print(f"Si(111) 7x7: {kept} dangling bonds per {ideal_cells} ideal cells")
print(f"Si(111) 7x7: dangling bonds = "
      f"{density['111'] * kept / ideal_cells:.2f} e14 cm^-2")
expansion, heating = 4e-6, 1000.0  # per K (rough mean), K
thermal = 1 - (1 + expansion * heating) ** -2
print(f"rough expansion coefficient = {expansion:.0e} per K, "
      f"heating = {heating:.0f} K")
print(f"density drop on heating = {100 * thermal:.2f} %")

# Miscut from (100) by angle t: N = 4 cos(t)/a^2, tested on the (510) plane.
_, tilted = count_cuts((5, 1, 0), (0, 0, 4), (2, -10, 0))
tilt = np.arctan(1 / 5)
assert all(np.isclose(r[3], 4 * np.cos(tilt) / a**2) for r in tilted)
miscut = 0.5  # degrees
print(f"miscut test plane (510): tilt = {np.degrees(tilt):.2f} deg, "
      f"counted density = {tilted[0][3]:.2f} e14 cm^-2")
print(f"density drop for miscut of {miscut} deg = "
      f"{100 * (1 - np.cos(np.radians(miscut))):.4f} %")
rounding = (a / (a - 0.0005)) ** 2 - 1
print(f"density change if a is 0.0005 nm smaller = {100 * rounding:.2f} %")
print("checks complete")
```

Output:

```
lattice constant a = 0.543 nm
a squared = 0.2948 nm^2
bond length = 0.2351 nm
Si(100): surface cell area = 0.2948 nm^2
Si(100): atoms per cell = 2, dangling bonds per atom = 2
Si(100): gap between layers at the cut = 0.1358 nm
Si(100): dangling bonds = 13.57 e14 cm^-2
Si(110): surface cell area = 0.2085 nm^2
Si(110): atoms per cell = 2, dangling bonds per atom = 1
Si(110): gap between layers at the cut = 0.1920 nm
Si(110): dangling bonds = 9.59 e14 cm^-2
Si(111): surface cell area = 0.1277 nm^2
Si(111): atoms per cell = 1, dangling bonds per atom = 1
Si(111): gap between layers at the cut = 0.2351 nm
Si(111): dangling bonds = 7.83 e14 cm^-2
Si(111) narrow gap: width = 0.0784 nm, dangling bonds per atom = 3
Si(111) narrow gap: dangling bonds = 23.50 e14 cm^-2
ratio N(100)/N(111) = 1.732
ratio N(110)/N(111) = 1.225
gate side = 100 nm, gate area = 1.0e-10 cm^2
ideal dangling bonds under gate = 1.357e+05
after oxidation: rough defect density = 1e+12 cm^-2
after oxidation: defects under gate = 100, one per 1.36e+03 ideal bonds
after hydrogen anneal: rough defect density = 1e+10 cm^-2
after hydrogen anneal: defects under gate = 1, one per 1.36e+05 ideal bonds
Si(100) nearest surface atoms before pairing = 0.3840 nm
Si(100) paired, one bond per atom = 6.78 e14 cm^-2
Si(111) 7x7: 19 dangling bonds per 49 ideal cells
Si(111) 7x7: dangling bonds = 3.04 e14 cm^-2
rough expansion coefficient = 4e-06 per K, heating = 1000 K
density drop on heating = 0.80 %
miscut test plane (510): tilt = 11.31 deg, counted density = 13.30 e14 cm^-2
density drop for miscut of 0.5 deg = 0.0038 %
density change if a is 0.0005 nm smaller = 0.18 %
checks complete
```
